# Step velocity on a vicinal terrace with desorption and finite attachment: verification in Python

```python
"""Velocity of monolayer steps fed by adatoms that diffuse and desorb.

Result under test, for a train of equal terraces of width L:
  v = (Omega D Delta/lam) [2 tanh(l/2) + bl + bu]
      / [1 + bl bu + (bl + bu) coth(l)]
lam = sqrt(D tau), l = L/lam, Delta = F tau - ceq, b = D/(k lam).
F: deposition flux, D: diffusivity, tau: desorption time,
ceq: adatom density in equilibrium with a step, Omega: area per growth unit.
kl: attachment from the lower terrace (terrace end x = 0),
ku: attachment from the upper terrace (terrace end x = L).
Lengths in nm, times in s, energies in eV, temperatures in K.
The independent side is a Chebyshev collocation solution of the diffusion
equation with its boundary conditions, and a site-hopping rate equation.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

KB = constants.k / constants.e
OMEGA = 0.09
WIDTH = 200.0
TEMP = 1100.0
STEP_HEIGHT = 0.65
BASE = dict(F=0.2, D=5.0e6, tau=5.0e-3, ceq=4.0e-4, kl=1.0e5, ku=2.0e4)


def scales(L, p):
    lam = np.sqrt(p["D"] * p["tau"])
    bl = p["D"] / (p["kl"] * lam)
    bu = p["D"] / (p["ku"] * lam)
    delta = p["F"] * p["tau"] - p["ceq"]
    return lam, L / lam, bl, bu, delta


def formula_fluxes(L, p):
    lam, ell, bl, bu, delta = scales(L, p)
    m = 1 + bl * bu + (bl + bu) / np.tanh(ell)
    pre = p["D"] * delta / lam
    t = np.tanh(ell / 2)
    return pre * (t + bu) / m, pre * (t + bl) / m


def formula_velocity(L, p):
    lam, ell, bl, bu, delta = scales(L, p)
    top = 2 * np.tanh(ell / 2) + bl + bu
    bottom = 1 + bl * bu + (bl + bu) / np.tanh(ell)
    return OMEGA * p["D"] * delta / lam * top / bottom


def formula_density(x, L, p):
    lam, ell, bl, bu, delta = scales(L, p)
    n = (1 + bl * bu) * np.sinh(ell) + (bl + bu) * np.cosh(ell)
    y, z = x / lam, (L - x) / lam
    shape = np.sinh(z) + bu * np.cosh(z) + np.sinh(y) + bl * np.cosh(y)
    return p["F"] * p["tau"] - delta * shape / n


def collocation(L, p, speed=0.0, perm=0.0, n=32):
    """Solve in the frame of steps moving at 'speed'; perm is the rate
    coefficient for crossing a step without attachment (equal terraces).
    Returns nodes, density and net adatom flux leaving at each end."""
    j = np.arange(n + 1)
    s = np.cos(np.pi * j / n)
    w = np.ones(n + 1)
    w[0] = w[-1] = 2.0
    w *= (-1.0) ** j
    diff = s[:, None] - s[None, :] + np.eye(n + 1)
    d1 = np.outer(w, 1 / w) / diff
    d1 -= np.diag(d1.sum(axis=1))
    x = L * (1 - s) / 2
    d1 *= -2 / L
    a = p["D"] * d1 @ d1 + speed * d1 - np.eye(n + 1) / p["tau"]
    rhs = np.full(n + 1, -p["F"])
    a[0] = p["D"] * d1[0]
    a[0, 0] += speed - p["kl"] - perm
    a[0, -1] += perm
    rhs[0] = -p["kl"] * p["ceq"]
    a[-1] = -p["D"] * d1[-1]
    a[-1, -1] += -speed - p["ku"] - perm
    a[-1, 0] += perm
    rhs[-1] = -p["ku"] * p["ceq"]
    c = np.linalg.solve(a, rhs)
    slope = d1 @ c
    left = p["D"] * slope[0] + speed * c[0]
    right = -p["D"] * slope[-1] - speed * c[-1]
    return x, c, left, right


def numeric_velocity(L, p, **extra):
    _, _, left, right = collocation(L, p, **extra)
    return OMEGA * (left + right)


def close(a, b, tol):
    return abs(a - b) <= tol * max(abs(a), abs(b))


# Profile, separate fluxes and velocity, including pure sublimation.
cases = [(WIDTH, BASE), (150.0, BASE), (250.0, BASE),
         (WIDTH, dict(BASE, F=0.0)),
         (420.0, dict(BASE, kl=7.0e3, ku=3.0e5, tau=2.0e-3, F=0.7))]
for L, p in cases:
    x, c, left, right = collocation(L, p)
    fl, fu = formula_fluxes(L, p)
    assert np.allclose(c, formula_density(x, L, p), rtol=1e-7, atol=0)
    assert close(left, fl, 1e-7) and close(right, fu, 1e-7)
    assert close(OMEGA * (left + right), formula_velocity(L, p), 1e-7)
    lost = quad(lambda q: formula_density(q, L, p), 0, L)[0] / p["tau"]
    assert close(OMEGA * (p["F"] * L - lost), formula_velocity(L, p), 1e-7)
assert formula_velocity(WIDTH, dict(BASE, F=0.0)) < 0

# Limiting laws against numerical solutions at extreme parameters.
lam, ell, bl, bu, delta = scales(WIDTH, BASE)
unit_speed = OMEGA * BASE["D"] * delta / lam
v_fast = 2 * unit_speed * np.tanh(ell / 2)
assert close(numeric_velocity(WIDTH, dict(BASE, kl=1e12, ku=1e12)),
             v_fast, 1e-6)
v_one_side = unit_speed * np.tanh(ell) / (1 + bl * np.tanh(ell))
assert close(numeric_velocity(WIDTH, dict(BASE, ku=0.0)), v_one_side, 1e-7)
v_wide = unit_speed * (1 / (1 + bl) + 1 / (1 + bu))
assert close(numeric_velocity(20 * lam, BASE, n=48), v_wide, 1e-6)
v_no_des = OMEGA * BASE["F"] * WIDTH
_, _, left0, right0 = collocation(WIDTH, dict(BASE, tau=1e9))
dl, du = BASE["D"] / BASE["kl"], BASE["D"] / BASE["ku"]
split = (WIDTH / 2 + du) / (WIDTH + dl + du)
assert close(OMEGA * (left0 + right0), v_no_des, 1e-6)
assert close(left0, BASE["F"] * WIDTH * split, 1e-6)

# A microscopic model: hops between sites, attachment only at end sites.
sites = 667
h = WIDTH / sites
hop = BASE["D"] / h**2
rate = np.diag(np.full(sites, -2 * hop - 1 / BASE["tau"]))
rate += np.diag(np.full(sites - 1, hop), 1)
rate += np.diag(np.full(sites - 1, hop), -1)
rate[0, 0] += hop - BASE["kl"] / h
rate[-1, -1] += hop - BASE["ku"] / h
source = np.full(sites, BASE["F"])
source[0] += BASE["kl"] * BASE["ceq"] / h
source[-1] += BASE["ku"] * BASE["ceq"] / h
occ = np.linalg.solve(rate, -source)
v_hop = OMEGA * (BASE["kl"] * (occ[0] - BASE["ceq"])
                 + BASE["ku"] * (occ[-1] - BASE["ceq"]))
v = formula_velocity(WIDTH, BASE)
# The end sites sit half a spacing inside the continuum boundaries.
assert close(v_hop, v, 2e-3)
relax = -1 / np.linalg.eigvalsh(rate)[-1]
assert 0 < relax < BASE["tau"]

# Exchange of the two rates, and the effect of faster attachment.
swapped = dict(BASE, kl=BASE["ku"], ku=BASE["kl"])
assert close(numeric_velocity(WIDTH, swapped), v, 1e-7)
v_kl2 = numeric_velocity(WIDTH, dict(BASE, kl=2 * BASE["kl"]))
v_ku2 = numeric_velocity(WIDTH, dict(BASE, ku=2 * BASE["ku"]))
assert v_kl2 > v and v_ku2 > v


def uneven_velocity(front, behind, p):
    return OMEGA * (collocation(front, p)[2] + collocation(behind, p)[3])


v_wide_front = uneven_velocity(250.0, 150.0, BASE)
v_wide_back = uneven_velocity(150.0, 250.0, BASE)
assert v_wide_front > v_wide_back


def pairing_rate(L, p):
    lam_, ell_, bl_, bu_, delta_ = scales(L, p)
    m = 1 + bl_ * bu_ + (bl_ + bu_) / np.tanh(ell_)
    return (2 * OMEGA * p["D"] * delta_ * (bu_**2 - bl_**2)
            / (lam_**2 * np.sinh(ell_)**2 * m**2))


small = 0.5
for p in (BASE, swapped):
    first = uneven_velocity(WIDTH + small, WIDTH - small, p)
    second = uneven_velocity(WIDTH - small, WIDTH + small, p)
    assert close((first - second) / small, pairing_rate(WIDTH, p), 1e-4)
assert pairing_rate(WIDTH, BASE) > 0 > pairing_rate(WIDTH, swapped)

# Neglected motion of the steps, solved self-consistently.
v_ref = numeric_velocity(WIDTH, BASE)
v_move = v_ref
for _ in range(6):
    v_move = numeric_velocity(WIDTH, BASE, speed=v_move)
motion_change = v_move / v_ref - 1
assert abs(motion_change) < 1e-3

# Neglected crossing of steps, from moderate to nearly free.
v_perm = numeric_velocity(WIDTH, BASE, perm=BASE["kl"])
v_open = numeric_velocity(WIDTH, BASE, perm=1e8)
for extra in (dict(speed=v_move), dict(perm=BASE["kl"])):
    x, c, left, right = collocation(WIDTH, BASE, **extra)
    fit = np.polynomial.Chebyshev.fit(x, c, 32, domain=[0, WIDTH])
    area = fit.integ()(WIDTH) - fit.integ()(0.0)
    assert close(left + right, BASE["F"] * WIDTH - area / BASE["tau"], 1e-7)

# Temperature error, with rough activation energies.
ENERGY = dict(D=1.0, tau=-2.3, ceq=1.0, kl=1.5, ku=1.6)


def at_temperature(t):
    shift = (1 / TEMP - 1 / t) / KB
    changed = {q: BASE[q] * np.exp(e * shift) for q, e in ENERGY.items()}
    return dict(BASE, **changed)


v_hot = formula_velocity(WIDTH, at_temperature(TEMP + 10))
v_cold = formula_velocity(WIDTH, at_temperature(TEMP - 10))
assert v_hot < v < v_cold

# Highest density, then a crude island nucleation estimate. Its prefactor
# D c^2 is too small, so the island count and the step energy at which one
# island forms both come out too low, the count by a factor of 10 or more.
peak = minimize_scalar(lambda q: -formula_density(q, WIDTH, BASE),
                       bounds=(0, WIDTH), method="bounded",
                       options=dict(xatol=1e-8))
x_peak, c_peak = peak.x, -peak.fun
grid = np.linspace(0, WIDTH, 2001)
assert c_peak >= formula_density(grid, WIDTH, BASE).max() * (1 - 1e-10)
GAMMA = 1.0
drive = KB * TEMP * np.log(c_peak / BASE["ceq"])
barrier = np.pi * OMEGA * GAMMA**2 / drive
r_crit = OMEGA * GAMMA / drive
top = minimize_scalar(
    lambda r: -(2 * np.pi * r * GAMMA - np.pi * r**2 * drive / OMEGA),
    bounds=(0, 10 * r_crit), method="bounded")
assert close(-top.fun, barrier, 1e-6)
layer_time = WIDTH / v
attempts = BASE["D"] * c_peak**2 * WIDTH**2 * layer_time
islands = attempts * np.exp(-barrier / (KB * TEMP))
gamma_limit = np.sqrt(KB * TEMP * np.log(attempts) * drive
                      / (np.pi * OMEGA))

jl, ju = formula_fluxes(WIDTH, BASE)
c_left = formula_density(0.0, WIDTH, BASE)
c_right = formula_density(WIDTH, WIDTH, BASE)
miscut = np.degrees(np.arctan(STEP_HEIGHT / WIDTH))
print(f"temperature: {TEMP:.0f} K; terrace width: {WIDTH:.0f} nm")
print(f"step height: {STEP_HEIGHT:.2f} nm; miscut: {miscut:.3f} degrees")
print(f"area per growth unit: {OMEGA:.2f} nm^2")
print(f"deposition flux: {BASE['F']:.2f} nm^-2 s^-1")
print(f"diffusivity: {BASE['D']:.2e} nm^2/s")
print(f"desorption time: {BASE['tau']:.2e} s")
print(f"equilibrium density: {BASE['ceq']:.2e} nm^-2")
print(f"kl: {BASE['kl']:.2e} nm/s; ku: {BASE['ku']:.2e} nm/s")
print(f"D/kl: {dl:.1f} nm; D/ku: {du:.1f} nm")
print(f"diffusion length: {lam:.2f} nm; L/lambda: {ell:.4f}")
print(f"beta_l: {bl:.4f}; beta_u: {bu:.4f} (dimensionless)")
print(f"F tau: {BASE['F'] * BASE['tau']:.2e} nm^-2")
print(f"Delta: {delta:.2e} nm^-2")
print(f"tanh(l/2): {np.tanh(ell/2):.4f}; coth(l): {1/np.tanh(ell):.4f}")
print(f"Omega D Delta/lambda: {unit_speed:.4f} nm/s")
print(f"density at x=0: {c_left:.4e} nm^-2")
print(f"density at x=L: {c_right:.4e} nm^-2")
print(f"highest density: {c_peak:.4e} nm^-2 at x = {x_peak:.1f} nm")
print(f"flux J_l: {jl:.4f} nm^-1 s^-1; J_u: {ju:.4f} nm^-1 s^-1")
print(f"step velocity: {v:.4f} nm/s = {v * 3.6:.3f} um/h")
print(f"time per layer: {layer_time:.1f} s")
print(f"layer rate: {60 / layer_time:.3f} layers/min")
print(f"net growth relative to deposited flux: {100 * v / v_no_des:.1f} %")
print(f"velocity from hopping model: {v_hop:.4f} nm/s")
print(f"velocity, fast attachment: {v_fast:.4f} nm/s")
print(f"velocity, ku = 0: {v_one_side:.4f} nm/s")
print(f"velocity, very wide terraces: {v_wide:.4f} nm/s")
print(f"velocity, no desorption: {v_no_des:.4f} nm/s")
print(f"J_l share without desorption: {100 * split:.1f} %")
print(f"velocity with kl doubled: {v_kl2:.4f} nm/s")
print(f"velocity with ku doubled: {v_ku2:.4f} nm/s")
print(f"velocity, 250 nm front, 150 nm behind: {v_wide_front:.4f} nm/s")
print(f"velocity, 150 nm front, 250 nm behind: {v_wide_back:.4f} nm/s")
print(f"pairing decay time: {1 / pairing_rate(WIDTH, BASE):.1f} s")
print(f"relative change from step motion: {motion_change:.2e}")
print(f"slowest density relaxation: {relax * 1e3:.3f} ms")
print(f"relaxation time / layer time: {relax / layer_time:.2e}")
print(f"highest adatom coverage: {OMEGA * c_peak:.2e}")
print(f"change, permeability = kl: {100 * (v_perm / v - 1):.2f} %")
print(f"change, permeability 1e8 nm/s: {100 * (v_open / v - 1):.2f} %")
print("assumed activation energies in eV (tau: desorption barrier):")
print("  " + ", ".join(f"{q} {abs(e):.1f}" for q, e in ENERGY.items()))
print(f"velocity at {TEMP + 10:.0f} K: {v_hot:.4f} nm/s "
      f"({100 * (v_hot / v - 1):+.1f} %)")
print(f"velocity at {TEMP - 10:.0f} K: {v_cold:.4f} nm/s "
      f"({100 * (v_cold / v - 1):+.1f} %)")
print(f"assumed step energy: {GAMMA:.1f} eV/nm")
print(f"nucleation drive per unit: {drive:.4f} eV")
print(f"critical island radius: {r_crit:.2f} nm")
print(f"island barrier: {barrier:.2f} eV")
print(f"nucleation attempts per L^2 and layer (too low): {attempts:.1e}")
print(f"islands per L^2 and layer (too low): {islands:.1e}")
print(f"step energy for one island (too low): {gamma_limit:.2f} eV/nm")
print("finished without a failed check")
```

Printed output:

```
temperature: 1100 K; terrace width: 200 nm
step height: 0.65 nm; miscut: 0.186 degrees
area per growth unit: 0.09 nm^2
deposition flux: 0.20 nm^-2 s^-1
diffusivity: 5.00e+06 nm^2/s
desorption time: 5.00e-03 s
equilibrium density: 4.00e-04 nm^-2
kl: 1.00e+05 nm/s; ku: 2.00e+04 nm/s
D/kl: 50.0 nm; D/ku: 250.0 nm
diffusion length: 158.11 nm; L/lambda: 1.2649
beta_l: 0.3162; beta_u: 1.5811 (dimensionless)
F tau: 1.00e-03 nm^-2
Delta: 6.00e-04 nm^-2
tanh(l/2): 0.5597; coth(l): 1.1731
Omega D Delta/lambda: 1.7076 nm/s
density at x=0: 5.0902e-04 nm^-2
density at x=L: 6.2304e-04 nm^-2
highest density: 6.5043e-04 nm^-2 at x = 137.8 nm
flux J_l: 10.9022 nm^-1 s^-1; J_u: 4.4608 nm^-1 s^-1
step velocity: 1.3827 nm/s = 4.978 um/h
time per layer: 144.6 s
layer rate: 0.415 layers/min
net growth relative to deposited flux: 38.4 %
velocity from hopping model: 1.3833 nm/s
velocity, fast attachment: 1.9117 nm/s
velocity, ku = 0: 1.1465 nm/s
velocity, very wide terraces: 1.9589 nm/s
velocity, no desorption: 3.6000 nm/s
J_l share without desorption: 70.0 %
velocity with kl doubled: 1.4836 nm/s
velocity with ku doubled: 1.4918 nm/s
velocity, 250 nm front, 150 nm behind: 1.3911 nm/s
velocity, 150 nm front, 250 nm behind: 1.3164 nm/s
pairing decay time: 711.7 s
relative change from step motion: 9.68e-06
slowest density relaxation: 1.868 ms
relaxation time / layer time: 1.29e-05
highest adatom coverage: 5.85e-05
change, permeability = kl: 4.57 %
change, permeability 1e8 nm/s: 6.76 %
assumed activation energies in eV (tau: desorption barrier):
  D 1.0, tau 2.3, ceq 1.0, kl 1.5, ku 1.6
velocity at 1110 K: 1.0100 nm/s (-27.0 %)
velocity at 1090 K: 1.6862 nm/s (+22.0 %)
assumed step energy: 1.0 eV/nm
nucleation drive per unit: 0.0461 eV
critical island radius: 1.95 nm
island barrier: 6.14 eV
nucleation attempts per L^2 and layer (too low): 1.2e+07
islands per L^2 and layer (too low): 9.5e-22
step energy for one island (too low): 0.50 eV/nm
finished without a failed check
```
